**Mass shift from the disorder self-energy**

For a parabolic band in a random potential with rms value W and correlation length ℓ, the program studies the complex pole of the averaged Green function. With a = ħ²/(2m), x = kℓ and g = (Wℓ²/a)², the second-order result is m/m* − 1 = 4g/(1 + 4x²)². The program asserts agreement of the closed self-energy and its derivatives with momentum-space quadrature, including principal-value integrals inside the band. It also asserts the slope formula against numerically followed poles, and the pole energy against the peak of the spectral function for weakened disorder. An exact disorder average on a ten-site ring shows the error of the second-order self-energy falling by a factor of 15.99 when the disorder is halved, as expected for a fourth-order remainder. In the example, the energy and momentum derivatives both lighten the electron at 2×10¹⁸ cm⁻³, but oppose each other at 10²⁰ cm⁻³. The second-order masses are 0.90m and 0.997m, while the numerical poles give 0.84m and 0.997m. These poles use only the second-order self-energy, so 0.84m is not an improved value: including the nested and crossed diagrams, the complete fourth-order term changes 0.90m to 0.92m, in the opposite direction. The output also shows that a rough nonparabolicity outweighs the disorder shift at the higher density. At the lower density, thermal averaging at 300 K reduces the mean shift to about a third, and the half-width inferred from a film mobility exceeds the Fermi energy.

## Verification by program

```python
"""
Mass renormalization by disorder, from poles of the averaged Green function.

Model: band eps = a k^2, a = hbar^2/(2m), in three dimensions, with a random
potential of zero mean and correlator W^2 exp(-r/l). Second-order self-energy:
    Sigma(k,E) = -(W^2/a) / [k^2 + (1/l - i kappa)^2],  a kappa^2 = E.
Result under test: the pole slope is
    dE/deps = (1 + dSigma/deps) / (1 - dSigma/dE),  m/m* = Re(dE/deps).
To order W^2, with x = k l and g = (W l^2/a)^2:
    Re dSigma/deps = g (1 - 4x^2)/(1 + 4x^2)^2
    Re dSigma/dE   = g (3 + 4x^2)/(1 + 4x^2)^2
    m/m* - 1       = 4 g/(1 + 4x^2)^2.
The derivatives oppose each other in the band only for k l > 1/2.
Units inside the program: nm and eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar

mass_ratio = 0.34        # band mass / free-electron mass, rough
W = 0.03                 # rms potential, eV
ell = 1.0                # correlation length, nm
densities_cm3 = [2e18, 1e20]
lam = 1 / ell
mass = mass_ratio * const.m_e
a = const.hbar**2 / (2 * mass) / const.e * 1e18
E_ell = a / ell**2
g = (W / E_ell)**2


def sigma(k, E, w=W):
    """Closed self-energy; the principal root continues it to the pole."""
    kappa = np.sqrt(complex(E))/np.sqrt(a)
    return -(w**2 / a) / (k**2 + (lam - 1j * kappa)**2)


def derivatives(k, E, w=W):
    """Closed derivatives with respect to eps and E."""
    kappa = np.sqrt(complex(E))/np.sqrt(a)
    d_eps = w**2 / a**2 / (k**2 + (lam - 1j * kappa)**2)**2
    return d_eps, -(1 + 1j * lam / kappa) * d_eps


def pole(k, w=W):
    E = complex(a * k**2)
    for _ in range(100):
        E = a * k**2 + sigma(k, E, w)
    assert abs(E - a * k**2 - sigma(k, E, w)) < 1e-13
    return E


def pole_slope(k, w=W, h=1e-4):
    return (pole(k + h, w) - pole(k - h, w)) / (4 * a * k * h)


def second_order(k):
    x = k * ell
    d = (1 + 4 * x**2)**2
    return g * (1 - 4*x**2) / d, g * (3 + 4*x**2) / d, 4 * g / d


# Disorder spectrum from the correlator by direct radial integration.
def spectrum(q):
    return 8 * np.pi * lam * W**2 / (q**2 + lam**2)**2


for q in (0.4, 1.7):
    direct = quad(lambda r: 4*np.pi*r*W**2*np.exp(-lam*r)*np.sin(q*r)/q,
                  0, 60*ell, limit=300)[0]
    assert abs(direct / spectrum(q) - 1) < 1e-7

# Self-energy at complex energy by two-dimensional momentum quadrature.
t_nodes, t_weights = np.polynomial.legendre.leggauss(300)
c_nodes, c_weights = np.polynomial.legendre.leggauss(80)
t_nodes = (t_nodes + 1) / 2
t_weights = t_weights / 2
p_nodes = t_nodes / (1 - t_nodes)
p_weights = t_weights / (1 - t_nodes)**2


def sigma_momentum(k, E):
    p = p_nodes[:, None]
    q = np.sqrt(k**2 + p**2 - 2*k*p*c_nodes[None, :])
    angular = spectrum(q) @ c_weights
    return np.sum(p_weights*p_nodes**2*angular/(E-a*p_nodes**2))/(4*np.pi**2)


k_test, E_test = 0.8, 0.05 + 0.05j
assert abs(sigma_momentum(k_test, E_test)/sigma(k_test, E_test) - 1) < 1e-7
h = 1e-4
num_eps = (sigma_momentum(k_test+h, E_test)
           - sigma_momentum(k_test-h, E_test)) / (4*a*k_test*h)
num_E = (sigma_momentum(k_test, E_test+h)
         - sigma_momentum(k_test, E_test-h)) / (2*h)
for numeric, closed in zip((num_eps, num_E), derivatives(k_test, E_test)):
    assert abs(numeric / closed - 1) < 1e-4


# Real-axis self-energy by principal-value integration.
def radial_weight(p, k):
    A, B = k**2 + p**2 + lam**2, 2*k*p
    return 4 * lam * W**2 * p**2 / (np.pi * (A**2 - B**2))


def real_sigma(k, E):
    opts = dict(epsabs=1e-12, epsrel=1e-10, limit=300)
    if E < 0:
        return quad(lambda p: radial_weight(p, k)/(E-a*p*p),
                    0, np.inf, **opts)[0]
    kap = np.sqrt(E / a)
    near = quad(lambda p: -radial_weight(p, k)/(a*(p+kap)), 0, 2*kap,
                weight='cauchy', wvar=kap, **opts)[0]
    far = quad(lambda p: radial_weight(p, k)/(E-a*p*p),
               2*kap, np.inf, **opts)[0]
    return near + far


def numerical_real_derivatives(k):
    E, dk = a*k**2, 2e-3*k
    dE = 2e-3*E
    d_eps = (real_sigma(k+dk, E)-real_sigma(k-dk, E))/(4*a*k*dk)
    d_E = (real_sigma(k, E+dE)-real_sigma(k, E-dE))/(2*dE)
    return d_eps, d_E


fermi_k = [(3*np.pi**2*n*1e-21)**(1/3) for n in densities_cm3]
for k in fermi_k:
    numeric = numerical_real_derivatives(k)
    formula = second_order(k)
    assert abs(numeric[0]/formula[0]-1) < 2e-3
    assert abs(numeric[1]/formula[1]-1) < 2e-3
    assert abs(sum(numeric)/formula[2]-1) < 4e-3
assert abs(numerical_real_derivatives(0.5/ell)[0]) < 1e-5 * g + 1e-6

# Pole slope, its fourth-order remainder, and the spectral peak.
remainder_ratios = []
for k in fermi_k:
    d_eps, d_E = derivatives(k, pole(k))
    assert abs(pole_slope(k) - (1+d_eps)/(1-d_E)) < 1e-6
    errors = []
    for factor in (0.25, 0.125):
        expected = 1 + factor**2 * second_order(k)[2]
        errors.append(pole_slope(k, factor*W).real - expected)
    remainder_ratios.append(errors[0] / errors[1])
    assert 13 < remainder_ratios[-1] < 19
    weak, eps = W/4, a*k**2
    root = pole(k, weak)
    width = -root.imag
    peak = minimize_scalar(
        lambda u: (1/(root.real+u*width-eps
                      - sigma(k, root.real+u*width, weak))).imag*width,
        bounds=(-3, 3), method='bounded', options={'xatol': 1e-9})
    peak_shift = root.real + peak.x*width - eps
    assert abs(peak_shift/(root.real-eps)-1) < 0.03

# Exact disorder average on a ring: the Born remainder is fourth order.
N, z = 10, 1.0 + 0.8j
distance = np.minimum(np.arange(N), N-np.arange(N))
kernel = np.exp(-distance/1.5)
kernel /= np.sqrt(np.sum(kernel**2))
smoother = np.array([np.roll(kernel, j) for j in range(N)])
signs = np.array(list(itertools.product([-1, 1], repeat=N)))
hop = 2*np.eye(N)-np.roll(np.eye(N), 1, 0)-np.roll(np.eye(N), -1, 0)
ring_eps = np.fft.fft(hop[0]).real
ring_errors = []
for w in (0.1, 0.05):
    potential = w * signs @ smoother
    H = hop[None] + potential[:, :, None]*np.eye(N)[None]
    average = np.linalg.inv(z*np.eye(N)[None]-H).mean(axis=0)
    exact = z-ring_eps-1/np.fft.fft(average[0])
    power = w**2*np.abs(np.fft.fft(kernel))**2
    born = np.array([np.sum(power[(j-np.arange(N)) % N]/(z-ring_eps))/N
                     for j in range(N)])
    ring_errors.append(np.max(abs(exact-born)))
ring_ratio = ring_errors[0]/ring_errors[1]
assert 13 < ring_ratio < 19


# Very smooth disorder: real-space integral approaches W^2/(E-eps).
def smooth_integrand(r):
    kap = np.sqrt(E_test/a)
    return -W**2*np.exp(-r/1e5+1j*kap*r)*np.sin(k_test*r)/(a*k_test)


smooth = (quad(lambda r: smooth_integrand(r).real, 0, 150, limit=400)[0]
          + 1j*quad(lambda r: smooth_integrand(r).imag, 0, 150, limit=400)[0])
assert abs(smooth/(W**2/(E_test-a*k_test**2))-1) < 1e-3


# Pole below the bare band, found with the integral itself.
def lower_pole(k):
    return brentq(lambda E: E-a*k*k-real_sigma(k, E), -0.03, -1e-4,
                  xtol=1e-14)


y = (-1+np.sqrt(1+4*W/E_ell))/2
bottom_mass = 1+y/(1+2*y+2*y*y)
k1, k2 = 0.01, 0.02
numeric_mass = a*(k2**2-k1**2)/(lower_pole(k2)-lower_pole(k1))
assert abs(numeric_mass/bottom_mass-1) < 2e-3
bottom_E = -E_ell*y*y
assert abs(lower_pole(0.0)/bottom_E-1) < 1e-5
bottom_eps, bottom_dE = derivatives(0.0, bottom_E)

# Sizes of neglected effects; all material inputs here are rough.
kT = const.k*300/const.e
alpha_np = 0.3           # nonparabolicity, 1/eV
mobility = 40.0          # film mobility, cm2/Vs
phonon, eps_inf, eps_static = 0.05, 4.0, 10.0
rydberg = const.physical_constants['Rydberg constant times hc in eV'][0]
frohlich = np.sqrt(rydberg*mass_ratio/phonon)*(1/eps_inf-1/eps_static)
film_width = const.hbar/(2*mass*mobility*1e-4)
k_grid = np.linspace(1e-6, 5, 10001)
e_grid = a*k_grid**2


def occupation(mu):
    return 1/(1+np.exp(np.clip((e_grid-mu)/kT, -600, 600)))


def thermal_shift(n_nm3):
    def excess(mu):
        return trapezoid(k_grid**2*occupation(mu), k_grid)/np.pi**2-n_nm3
    f = occupation(brentq(excess, -0.5, 1.0))
    weight = k_grid**3*f*(1-f)/kT*2*a*k_grid/(3*np.pi**2)
    norm = trapezoid(weight, k_grid)
    assert abs(norm/n_nm3-1) < 1e-3
    return trapezoid(weight*second_order(k_grid)[2], k_grid)/norm


print(f"band mass / free mass = {mass_ratio:.2f}")
print(f"rms potential W = {W:.3f} eV; correlation length = {ell:.1f} nm")
print(f"a = hbar^2/2m = {a:.5f} eV nm^2")
print(f"energy scale a/l^2 = {E_ell:.5f} eV; g = {g:.5f}")
n_cross = (0.5/ell)**3/(3*np.pi**2)*1e21
print(f"density where kF l = 1/2: {n_cross:.3e} cm^-3")
for n, k, ratio in zip(densities_cm3, fermi_k, remainder_ratios):
    eps, root, slope = a*k*k, pole(k), pole_slope(k)
    s_eps, s_E, net = second_order(k)
    on_shell = sigma(k, eps)
    x = k*ell
    small = g*np.sqrt(1+x*x)/(x*(1+4*x*x))
    print(f"--- carrier density = {n:.1e} cm^-3 ---")
    print(f"kF = {k:.4f} nm^-1; kF l = {x:.4f}; eps_F = {eps:.5f} eV")
    print(f"Re dSigma/deps = {s_eps:+.5f}; Re dSigma/dE = {s_E:+.5f}")
    print(f"net m/m* - 1, second order = {net:+.5f}")
    print(f"net / energy part = {net/s_E:.4f}")
    print(f"m*/m: second order {1/(1+net):.5f}; pole {1/slope.real:.5f}")
    print(f"on-shell Sigma = {on_shell.real:.6f} {on_shell.imag:+.6f}i eV")
    print(f"complex pole = {root.real:.6f} {root.imag:+.6f}i eV")
    print(f"half-width / eps_F = {-on_shell.imag/eps:.4f}")
    print(f"weak-disorder parameter |dSigma/dE| = {small:.4f}")
    print(f"remainder ratio on halving W = {ratio:.2f}")
    print(f"nonparabolic mass increase = {np.sqrt(1+4*alpha_np*eps)-1:.4f}")
    print(f"300 K: kT/eps_F = {kT/eps:.3f}; "
          f"mean m/m* - 1 = {thermal_shift(n*1e-21):.5f}")
    print(f"film half-width / eps_F = {film_width/eps:.3f}")
print("--- Born pole below the bare band, k = 0 ---")
print(f"eta l = {y:.5f}; pole energy = {bottom_E:.6f} eV")
print(f"dSigma/deps = {bottom_eps.real:+.5f}; "
      f"dSigma/dE = {bottom_dE.real:+.5f}")
print(f"m*/m: formula {bottom_mass:.5f}; integral {numeric_mass:.5f}")
print(f"inner-line dressing, its k dependence neglected: Sigma factor {(1+y)**2:.3f}")
print("--- checks and rough inputs for neglected effects ---")
print(f"ring: Born error ratio on halving disorder = {ring_ratio:.2f}")
print(f"nonparabolicity = {alpha_np:.2f} eV^-1; kT = {kT:.5f} eV")
print(f"mobility = {mobility:.0f} cm2/Vs; half-width = {film_width:.5f} eV")
print(f"phonon = {phonon:.3f} eV; dielectric constants = "
      f"{eps_inf:.0f}, {eps_static:.0f}")
print(f"Frohlich coupling = {frohlich:.3f}; "
      f"polaron mass increase = {frohlich/6:.3f}")
print("PASS")
```

Output:

```
band mass / free mass = 0.34
rms potential W = 0.030 eV; correlation length = 1.0 nm
a = hbar^2/2m = 0.11206 eV nm^2
energy scale a/l^2 = 0.11206 eV; g = 0.07167
density where kF l = 1/2: 4.222e+18 cm^-3
--- carrier density = 2.0e+18 cm^-3 ---
kF = 0.3898 nm^-1; kF l = 0.3898; eps_F = 0.01702 eV
Re dSigma/deps = +0.01088; Re dSigma/dE = +0.10004
net m/m* - 1, second order = +0.11092
net / energy part = 1.1087
m*/m: second order 0.90016; pole 0.83965
on-shell Sigma = -0.004996 -0.003894i eV
complex pole = 0.010975 -0.003842i eV
half-width / eps_F = 0.2287
weak-disorder parameter |dSigma/dE| = 0.1228
remainder ratio on halving W = 16.32
nonparabolic mass increase = 0.0102
300 K: kT/eps_F = 1.519; mean m/m* - 1 = 0.03877
film half-width / eps_F = 2.500
--- carrier density = 1.0e+20 cm^-3 ---
kF = 1.4360 nm^-1; kF l = 1.4360; eps_F = 0.23106 eV
Re dSigma/deps = -0.00607; Re dSigma/dE = +0.00943
net m/m* - 1, second order = +0.00335
net / energy part = 0.3556
m*/m: second order 0.99666; pole 0.99657
on-shell Sigma = -0.000868 -0.002494i eV
complex pole = 0.230182 -0.002518i eV
half-width / eps_F = 0.0108
weak-disorder parameter |dSigma/dE| = 0.0094
remainder ratio on halving W = 16.02
nonparabolic mass increase = 0.1302
300 K: kT/eps_F = 0.112; mean m/m* - 1 = 0.00337
film half-width / eps_F = 0.184
--- Born pole below the bare band, k = 0 ---
eta l = 0.21953; pole energy = -0.005400 eV
dSigma/deps = +0.03240; dSigma/dE = -0.18001
m*/m: formula 1.14297; integral 1.14348
inner-line dressing, its k dependence neglected: Sigma factor 1.487
--- checks and rough inputs for neglected effects ---
ring: Born error ratio on halving disorder = 15.99
nonparabolicity = 0.30 eV^-1; kT = 0.02585 eV
mobility = 40 cm2/Vs; half-width = 0.04256 eV
phonon = 0.050 eV; dielectric constants = 4, 10
Frohlich coupling = 1.443; polaron mass increase = 0.240
PASS
```
